Peierls distortion of p-orbital chains as a model for GeTe, part 2

Rocksalt GeTe is modelled as three crossing sets of half-filled p-orbital chains, with independent electrons, static ions and zero temperature. Along a chain, A and B sites with energies ±Δ alternate at mean spacing a. The bond from A to the B on its right is a − u, the next a + u, with hoppings t + δ and t − δ, where δ = αu and t, α > 0. All orbitals have their positive lobe to the right, so σ hopping is positive.

Energies e are per atom, θ = ka, z = αu/t and y = u²; the elastic cost is Ku²/2. The chain has A–B element h(θ) = 2t cos θ + 2iδ sin θ and levels ±ε(θ), with

ε² = Δ² + 4t² cos²θ + 4δ² sin²θ = Δ² + 4δ² + 4(t² − δ²) cos²θ.  (1)

At Δ = 0 the gap is 4α|u|, e(0) = −4t/π, and

e(u) − e(0) = −(2t/π) z² [ln(4/z) − 1/2] + O(z⁴ ln z) = −(2α²/πt) u² [ln(4t/αu) − 1/2] + …  (7)

For any Δ, the total energy obeys

de_tot/dy = K/2 − (2α²/πt) J = (2α²/πt)(1/λ − J),  J = ∫₀^{π/2} 2t sin²θ/ε dθ,  λ = 4α²/(πKt).  (8)

The chain distorts if and only if 1/λ < 1/λ_c = J(u = 0), that is, for Δ below a threshold Δ_c.

Section 6 showed that a hopping modulation of wavevector q couples θ to θ + qa, and that its second-order energy denominator vanishes only between Fermi points. At half filling these are θ = ±π/2, joined by alternation, qa = π.

The example has t = 2 eV, a = 3 Å, α = 1.5 eV/Å and K = 4 eV/Å², so 2α²/πt = 0.71620 eV/Å² and Δ_c = 0.3634 eV. A program checks the results, using rings of N sites for the chain; its output writes D, Dc for Δ, Δ_c and z0, u0 for z, u at the Δ = 0 minimum.

**8. Three crossing chains: the energy**

Shift sublattice B by u(1,1,1) in the cubic crystal and keep σ hopping only, now with exact geometry. The six bonds from an A site are d = ±a ê_j + u(1,1,1); here the + bond is the long one. A σ bond couples only the components of the p orbitals along its unit vector d̂, so the hopping from p_i to p_l is V d̂_i d̂_l with V = t − α(|d| − a). The A–B block is the 3×3 matrix

h(θ) = Σ_{j,±} V(|d|) d̂ d̂ᵀ e^{±iθ_j},  H = [[Δ, h], [h†, −Δ]].

Squaring, H² = diag(Δ² + hh†, Δ² + h†h), so E = ±(Δ² + σ_i²)^{1/2} with σ_i the singular values of h. At Δ = 0 the energy per atom is −⟨σ₁ + σ₂ + σ₃⟩, averaged over the cube 0 ≤ θ_j < 2π, which holds two Brillouin zones of the two-atom cell.

Expand in u. For the bonds along x, |d| = [(a ± u)² + 2u²]^{1/2} = a ± u + u²/a, d̂_x² = 1 − 2u²/|d|², and d̂_x d̂_y = ±u/a to first order. The bonds along y give d̂_x² = u²/a² and again d̂_x d̂_y = ±u/a. Hence

h_xx = 2t cos θ_x − 2iαu sin θ_x − 2u²(α/a + 2t/a²) cos θ_x + 2t(u²/a²)(cos θ_y + cos θ_z),

h_xy = iμ_xy,  μ_xy = 2t(u/a)(sin θ_x + sin θ_y),

and likewise for the other indices. The first two terms of h_xx are the chain. The tilt of the bonds couples different chains at first order in u, the same order as the term that opens the gap, so its effect has to be computed.

At u = 0, h is diagonal with entries D_i = 2t cos θ_i of sign s_i. Multiplying the A orbitals by s_i turns h into S h, with diagonal |D_i| and eigenstates |i±⟩ = (ê_i, ±ê_i)/√2 at energies ±|D_i|. Call the perturbation M′ = S M.

First order in the u² terms: only the real diagonal part counts, through −s_x M_xx. The term in cos θ_y + cos θ_z averages to zero against s_x. With ⟨|cos θ|⟩ = 2/π and three orbitals, the rest gives +(12/π)(α/a + 2t/a²)u². The off-diagonal u² terms have no expectation value in these states.

Second order in the u terms: mixing among occupied states leaves their sum unchanged, so only occupied-empty elements matter,

⟨j+|H′|i−⟩ = ½[−M′_ji + (M′_ij)*] = −(iμ_ij/2)(s_i + s_j).

For i = j, with μ_ii = −2αu sin θ_i, the squared element over the denominator 2|D_i| is α²u² sin²θ/(t|cos θ|), the logarithmically divergent term already summed in (7), once per axis. For i ≠ j the squared element is μ_ij² when the signs agree, on half of the cube, and zero otherwise; the denominator is 2t(|cos θ_i| + |cos θ_j|). The cross term sin θ_i sin θ_j in μ² averages out under θ_i → −θ_i. Six ordered pairs give −6 × ½ × 4t²(u/a)² C/(2t) = −6tC u²/a², where C is the average of (sin²θ_x + sin²θ_y)/(cos θ_x + cos θ_y) over the square [0, π/2]². The denominator vanishes only at one corner, linearly, which is integrable in two dimensions, so no new logarithm arises. Perturbation theory fails within a distance of order z of such corners, an area z² with energies of order tz, which contributes at order u³. Within a distance of order z of a single plane θ_i = π/2 the states |i±⟩ are also mixed by the chain term; this alters the mixing energy, of size u², over a slab of width z, again order u³. Therefore

e_3D − 3e_chain = c₂u² + O(u³),  c₂ = (12/π)(α/a + 2t/a²) − 6tC/a².

The quadrature gives C = 1.27324, which is 4/π, and the integral can be done. Put p = (θ_x + θ_y)/2, w = (θ_x − θ_y)/2, with dθ_x dθ_y = 2 dp dw and |w| ≤ min(p, π/2 − p). The denominator is 2 cos p cos w. The numerator is 1 − cos 2p cos 2w = 2cos²p + 2cos²w − 4cos²p cos²w. The integrand is cos p/cos w + cos w/cos p − 2 cos p cos w. Counting a factor 2 for the Jacobian and 2 for the sign of w, the first term integrates (over p from w to π/2 − w) to 4∫₀^{π/4}(1 − tan w)dw = π − 2 ln 2. The second (over w first) gives 4[∫₀^{π/4} tan p dp + ∫_{π/4}^{π/2} dp] = 2 ln 2 + π. The third is the original denominator, whose integral over the square is π. The total is π, and dividing by the area π²/4 gives C = 4/π. The mixing term is then −24t/(πa²) and cancels the tilt term of the diagonal, leaving

c₂ = 12α/(πa).

Numerically, 3.6075 − 1.6977 = 1.9099 eV/Å² after rounding, and 12 × 1.5/(3π) = 1.9099. Summing exact singular values over a three-dimensional mesh gives 1.9250 eV/Å² at u = 0.004 Å and 1.9136 eV/Å² at u = 0.001 Å. The deviations from c₂, 0.0151 and 0.0037 eV/Å², fall by about four, as an O(u³) term requires; the program asserts that the second is below 0.02 eV/Å² and below half the first. One extra chain logarithm would have changed the result by 0.71620 × ln 4 = 0.99 eV/Å².

What remains of c₂ is the mean lengthening u²/a of three bonds per atom against the electronic tension 4α/π per bond, the derivative of −4t(d)/π. If the repulsion is a nearest-neighbour Φ(d) and a is the zero-pressure spacing, Φ′(a) = −4α/π, and the repulsion adds 3Φ′u²/a = −c₂u². Under those assumptions, which the program does not test, the cubic energy at Δ = 0 is three times the chain energy through order u².

**9. Three crossing chains: the gap**

On a plane θ_x = π/2, with the other two bands far from zero, the gap is the chain value 4αu. Where two such planes cross, the mixing acts between degenerate states. At θ = (π/2, π/2, 0) the z orbital has h_zz = 2t and affects the others only at higher order, while the x–y block is iu[[−2α, 4t/a], [4t/a, −2α]], with eigenvectors (1, ±1) and singular values |2α ∓ 4t/a|u. The direct gap there is

2|2α − 4t/a| u.

For the example g = 2α − 4t/a = 1/3 eV/Å, and at u = 0.02 Å the formula gives 0.01333 eV and exact diagonalization 0.01337 eV, against a chain gap of 0.1200 eV. The formula is asserted to 1 % at u = 10⁻⁴ Å. This value is an upper bound on the smallest gap of the crystal, and the smallest gap is lower still.

Near (π/2, π/2, π/2) set θ_x = θ_y and all sines to one. The combination (1, −1, 0) decouples by the x↔y symmetry. In the basis (1,1,0)/√2 and (0,0,1) the block has diagonal entries 2t cos θ_x − igu and 2t cos θ_z − 2iαu, and off-diagonal entry √2 · 4itu/a, whose square is −Qu² with Q = 32t²/a². Writing 2t cos θ_x = Xu and 2t cos θ_z = Zu, the determinant vanishes when

X − ig = −Q/(Z − 2iα) = −Q(Z + 2iα)/(Z² + 4α²).

The imaginary part gives Z² + 4α² = 2αQ/g and the real part X = −QZ/(Z² + 4α²). A real Z needs g > 0 and Q > 2αg. With ξ = αa/t these read ξ > 2 and ξ² − 2ξ − 8 < 0, so 2 < ξ < 4; the example has ξ = 2.25. This is the condition for a node with θ_x = θ_y near this corner, not for a gapless crystal in general: for ξ < 2 the x–y block alone, with 2t cos θ_x = Xu and 2t cos θ_y = −Xu, is singular to first order in u at X² = 16t²/a² − 4α². For the example, with ξ = 2.25, Q = 128/9 eV²/Å², Z² = 128 − 9 = 119 eV²/Å², and at u = 0.02 Å cos θ_z = √119 × 0.02/4 = 0.05454 and cos θ_x = −(√119/9) × 0.02/4 = −0.00606. A root search on the exact determinant finds 0.05456 and −0.00606, with a smallest singular value asserted below 10⁻⁹ eV. At this point the distortion opens no gap at all. With Δ = 0.2 eV the 6×6 Hamiltonian has a gap of 0.4000 eV there, which is 2Δ, the least that E² ≥ Δ² allows. The node is derived to first order in u and verified at u = 0.02 Å only; whether it persists at u ≈ 0.1 Å has not been checked.

The energy and the gap respond differently because they sample different parts of the zone. The logarithm is collected over the whole of the three nested planes, where the chain picture holds, and the lines where planes cross have no weight at that order. The gap is a minimum over the zone and is set close to those lines, though not necessarily on them: the node above lies beside them.

**10. Where the model stops**

The unconditional instability towards alternation needs identical atoms, exact half filling and zero temperature; at another filling the vanishing denominator of section 6 moves to the wavevector that joins the two Fermi points. For alternation the pair at θ = ±π/2 stays degenerate, but away from half filling both its states are occupied or both are empty, so its splitting gains nothing. The occupied-empty pairs that do gain have denominators of at least 2|μ|, with μ the Fermi energy of the undistorted chain measured from the band centre. At temperature T, differentiating the free energy −2k_BT ln[2cosh(ε/2k_BT)] per pair of levels ±ε and spin, which is −k_BT ln of their grand partition function (1 + e^{ε/k_BT})(1 + e^{−ε/k_BT}) = 4cosh²(ε/2k_BT) at zero chemical potential, replaces dε/dy by tanh(ε/2k_BT) dε/dy in (8); J at u = 0 is then finite even for Δ = 0, and static-ion mean-field theory gives an undistorted chain above a critical temperature. Neither case is computed here, and lattice fluctuations and electron-electron interaction are outside the model.

For GeTe the applicable case is section 7. If Δ is below the threshold, each of the three half-filled p chains through an atom alternates, which gives the pattern of three short and three long bonds. Carrying the chain threshold over to the crystal takes the crystal energy to be three times the chain energy through order u²; section 8 derives this only for Δ = 0, with nearest-neighbour repulsion at the zero-pressure spacing. Whether GeTe meets this condition is not decided here, because t, α, K and Δ were not fitted to it. The free-atom Ge 4p and Te 5p levels differ by about 2 eV, so before any charge-transfer correction Δ is near 1 eV, about three times the Δ_c of the example; with the example's t and α, a chain with that Δ distorts only for K below about 2.5 eV/Å². In addition, the (1,1,1) direction of the shift was assumed and not compared with others. The model shows that the distortion is conditional, favoured by small ionicity and soft bonds and continuous at onset within the chain. It also shows that a gap exists without distortion, so that even within the model the gap of GeTe is not of purely Peierls origin. It gives no value for that gap: section 9 shows that bond tilting alone changes the gap at first order in u for Δ = 0 and can hold it at 2Δ for Δ ≠ 0, and π hopping, s–p mixing, spin–orbit coupling and the rhombohedral shear have all been left out. The program and its output follow.

Computed values

```
t = 2.0 eV, a = 3.0 A, alpha = 1.5 eV/A, K = 4.0 eV/A^2, ring N = 400
lambda = 0.35810, 1/lambda = 2.79253, pi/4 = 0.78540
e(0) = -4t/pi = -2.54648 eV/atom; 2alpha^2/(pi t) = 0.71620 eV/A^2
regular integral = -0.306853
z = 0.1: de/z^2 quadrature -4.072723 eV, log form -4.060207 eV
z = 0.01: de/z^2 quadrature -6.992184 eV, log form -6.991950 eV
z = 0.001: de/z^2 quadrature -9.923696 eV, log form -9.923692 eV
d^-2 law extra term: -0.84883 eV/A^2, formula -0.84883 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.249: de/u^2 = -0.0380 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.498: de/u^2 = -0.1745 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.746: de/u^2 = -0.5269 eV/A^2
N=402, rms u=0.02 A, q a/pi = 0.896: de/u^2 = -1.0968 eV/A^2
N=402, rms u=0.02 A, q a/pi = 1.000: de/u^2 = -3.5787 eV/A^2
weak coupling: z0 = 0.09015, u0 = 0.12021 A
weak coupling: gap = 0.7212 eV, gain = 5.1743 meV/atom
D = 0.0 eV: u = 0.12208 A (ring 0.12208 A), z = 0.09156
D = 0.0 eV: bonds 2.8779 A and 3.1221 A
D = 0.0 eV: gap = 0.7325 eV, undistorted gap = 0.0000 eV
D = 0.0 eV: elastic cost = 29.808 meV/atom
D = 0.0 eV: net gain = 5.2626 meV/atom = 0.5078 kJ/mol
D = 0.2 eV: u = 0.10193 A (ring 0.10193 A), z = 0.07645
D = 0.2 eV: bonds 2.8981 A and 3.1019 A
D = 0.2 eV: gap = 0.7308 eV, undistorted gap = 0.4000 eV
D = 0.2 eV: elastic cost = 20.780 meV/atom
D = 0.2 eV: net gain = 1.7657 meV/atom = 0.1704 kJ/mol
Dc = 0.3634 eV, 2Dc = 0.7269 eV
D = 0.2 eV: u0*sqrt(1-(D/Dc)^2) = 0.10193 A
D = 0.2 eV: 1/lambda_c = 3.38476, log form 3.38203
D = 0.5 eV: 1/lambda_c = 2.47924, log form 2.46574
D = 0.2 eV: de/u^2 ring -2.4241, formula -2.4242 eV/A^2
D = 0.5 eV: undistorted, gap = 1.0000 eV
cubic: C = 1.27324, c2 = 1.9099 eV/A^2
cubic: diagonal part 3.6075, mixing part -1.6977 eV/A^2
cubic: excess/u^2 = 1.9250 (u=0.004 A), 1.9136 (u=0.001 A) eV/A^2
cubic, u = 0.02 A: chain gap = 0.1200 eV, alpha a/t = 2.250
cubic, u = 0.02 A: gap at (pi/2,pi/2,0) = 0.01337 eV, formula 0.01333 eV
cubic node: cos(thx)=cos(thy) = -0.00606, cos(thz) = 0.05456
first-order node: -0.00606, 0.05454
gap at node with D = 0.2 eV: 0.4000 eV
```
